\section*{Two-Body Binding by Massless Scalar Exchange in the Wick–Cutkosky Model}

\section{The situation}

Two spinless particles of mass $m$ attract each other by exchanging a massless scalar quantum. At rest they feel $V=-\alpha\hbar c/r$ (for charges $\pm e$ in Gaussian units $\alpha=e^2/\hbar c$), and the Schr\"odinger equation with reduced mass $m/2$ binds them by $B_0=mc^2\alpha^2/4$. Their velocity is of order $\alpha c$, so kinematic corrections are of relative order $\alpha^2$. The quantum also needs time to cross, and the ladder Bethe--Salpeter equation keeps this retardation for each rung while dropping all graphs in which rungs cross. With free propagators and no self-energies this is the Wick--Cutkosky model, and the question is how it corrects $B_0$.

Momenta are measured in $mc$, masses in $m$, energies in $mc^2$; the factor $mc^2$ is restored in results. Each particle couples as $g\phi^\dagger\phi\chi$ to a canonically normalized field $\chi$. The Born amplitude divided by the state normalization $(2m)^2$ is $V(\mathbf q)=-g^2/4m^2\mathbf q^2$, and $-\alpha/r$ has the transform $-4\pi\alpha/\mathbf q^2$, so $g^2=16\pi m^2\alpha$. With bound-state mass $M$,
\begin{equation}
\eta=\frac M2<1,\qquad \epsilon^2=1-\eta^2,\qquad \lambda=\frac\alpha\pi,\qquad B=2-M .
\end{equation}

\section{Wick rotation}

In the rest frame $P=(2\eta,\mathbf 0)$ the particles carry $P/2\pm p$. Two propagators give $i\cdot i$, the vertices $(ig)^2$, the rung $i/(p-k)^2$; the product of constants is $ig^2$:
\begin{equation}
\Big[\big(\tfrac P2+p\big)^2-1\Big]\Big[\big(\tfrac P2-p\big)^2-1\Big]\Phi(p)=ig^2\!\int\!\frac{d^4k}{(2\pi)^4}\frac{\Phi(k)}{(p-k)^2+i0}.
\end{equation}
The particle poles lie at $p_0=\pm\eta+(\omega-i0)$ and $p_0=\pm\eta-(\omega-i0)$ with $\omega=\sqrt{1+\mathbf p^2}\ge1>\eta$. Those on the positive side lie below the real axis and those on the negative side above it, and the same holds for the rung in $p_0-k_0$. Turning $p_0$ and $k_0$ together counterclockwise to $p_0=ip_4$, $k_0=ik_4$ crosses none of them; at $\eta\ge1$ this fails. Then $d^4k\to i\,d^4k$ and $(p-k)^2\to-(p-k)^2$ in the Euclidean metric, so the right side acquires $i\cdot i/(-1)=+1$. The first bracket becomes $(\eta+ip_4)^2-\mathbf p^2-1=-(p^2+\epsilon^2-2i\eta p_4)$ and the second is its conjugate. Define, with $e_4$ the unit vector along $p_4$,
\begin{equation}
A(z)=p^2+\epsilon^2+2i\eta zp_4=(p+i\eta ze_4)^2+Q(z),\qquad Q=\epsilon^2+\eta^2z^2 .
\end{equation}
Since $g^2/(2\pi)^4=\alpha/\pi^3=\lambda/\pi^2$,
\begin{equation}
A(1)A(-1)\,\Phi(p)=\frac{\lambda}{\pi^2}\int d^4k\,\frac{\Phi(k)}{(p-k)^2}.\label{bs}
\end{equation}

\section{Simplest case: $M=0$}

One integral is needed throughout. From $\nabla A=2(p+i\eta ze_4)$ follow $(\nabla A)^2=4(A-Q)$ and $\nabla^2A=8$, so
\begin{equation}
\nabla^2A^{-1}=-\frac{\nabla^2A}{A^2}+\frac{2(\nabla A)^2}{A^3}=-\frac{8Q}{A^3}.
\end{equation}
The flux of $\nabla p^{-2}$ through a three-sphere is $(-2/p^3)(2\pi^2p^3)$, so $-\nabla^2p^{-2}=4\pi^2\delta^4(p)$. The integral $I(p)=\int d^4k\,(p-k)^{-2}A(k)^{-3}$ thus obeys $-\nabla^2I=4\pi^2A^{-3}$, as does $\pi^2/2QA$. Both are regular, because $\operatorname{Re}A\ge\epsilon^2>0$, and both vanish at infinity, so their harmonic difference is zero:
\begin{equation}
\int\frac{d^4k}{(p-k)^2A(k,z)^3}=\frac{\pi^2}{2Q(z)A(p,z)}.\label{master}
\end{equation}
At $\eta=0$, $A=p^2+1$ and $Q=1$. Inserting $\Phi=A^{-3}$ in \eqref{bs} gives $A^{-1}$ on the left and $\lambda/2A$ on the right, so $\lambda=2$ and $\alpha=2\pi$. This is the strongest binding with real $M$.

\section{Any $M$: the one-dimensional equation}

For $\eta>0$ try $\Phi=\int_{-1}^1dz\,g(z)A(z)^{-3}$. Continued back to real $p_0$, $A$ vanishes at $p_0=\eta z\pm\sqrt{\mathbf p^2+Q}$, one real zero of each sign since $Q>\eta^2z^2$, so this form is consistent with the rotation. By \eqref{master},
\begin{equation}
\Phi=\frac\lambda2\int dz\,\frac{g(z)}{Q(z)}\,\frac1{A(1)A(-1)A(z)} .
\end{equation}
The last factor must be rewritten as a superposition of $A^{-3}$. Write $A(y)=A(0)+\beta y$ and $F=1/A$, so that $A^{-3}=F''/2\beta^2$. Let $R(y,z)$ be the hat function, $(1+y)/(1+z)$ for $y<z$ and $(1-y)/(1-z)$ for $y>z$. It vanishes at $y=\pm1$, so partial integration leaves
\begin{align}
\int_{-1}^1 RF''dy&=-\frac{F(z)-F(-1)}{1+z}+\frac{F(1)-F(z)}{1-z}\nonumber\\
&=\frac{\beta}{A(z)}\Big[\frac1{A(-1)}-\frac1{A(1)}\Big]=\frac{2\beta^2}{A(1)A(-1)A(z)}.
\end{align}
Hence $1/A(1)A(-1)A(z)=\int R\,A(y)^{-3}dy$, and \eqref{bs} holds if $g(y)=\frac\lambda2\int dz\,R(y,z)g(z)/Q(z)$. The slope of $R$ jumps at $y=z$ by $-\frac1{1-z}-\frac1{1+z}=-\frac{2}{1-z^2}$, so two derivatives give
\begin{equation}
g''+\lambda wg=0,\qquad w=\frac1{(1-z^2)Q(z)},\qquad g(\pm1)=0.\label{wick}
\end{equation}
At $\eta=0$, $g=1-z^2$ has $g''=-2$ and $wg=1$, which returns $\lambda=2$.

The ansatz shows that solutions of \eqref{wick} solve \eqref{bs}, not that the lowest one is the ground state. For that, \eqref{bs} was solved without it. Applying $-\nabla^2$ to \eqref{bs} gives $-\nabla^2\Psi=4\lambda\Phi$ for $\Psi=A(1)A(-1)\Phi$. Since $A(1)A(-1)=|A(1)|^2>0$ and $(p-k)^{-2}>0$, the kernel of \eqref{bs} is positive, so the smallest $\lambda$ is nondegenerate and has a positive amplitude; a rotation of $\mathbf p$ must map it to itself, so it is an $s$ state. For an $s$ state $\Psi$ depends on $x=\ln p$ and the angle $\theta$ to $e_4$, and $p^2\nabla^2=\partial_x^2+2\partial_x+\sin^{-2}\theta\,\partial_\theta\sin^2\theta\,\partial_\theta$. With $\Psi=v/(p\sin\theta)$ the radial part acts on $v$ as $\partial_x^2-1$ and the angular part as $\partial_\theta^2+1$, so $-(\partial_x^2+\partial_\theta^2)v=4\lambda p^2v/A(1)A(-1)$. The smallest coupling on a grid agrees with \eqref{wick} to better than $10^{-7}$ relative: $\alpha=2.849839$, $1.061271$, $0.1183887$ at $\epsilon=0.6$, $0.3$, $0.05$. At $\epsilon=0.6$ the amplitudes $v$, scaled to one at the peak, differ by less than $6\times10^{-7}$.

\section{Unequal masses}

Let $M=a_1+a_2$ with $a_i<m_i$. The inverse propagators are $D_1=(p+ia_1e_4)^2+m_1^2$ and $D_2=(p-ia_2e_4)^2+m_2^2$, and $g_1g_2=16\pi m_1m_2\alpha$ gives $\lambda=m_1m_2\alpha/\pi$. With $\xi=(1+z)/2$ set $A=\xi D_1+(1-\xi)D_2=(p+ise_4)^2+Q$, $s=\xi a_1-(1-\xi)a_2$. Since $s^2-\xi a_1^2-(1-\xi)a_2^2=-\xi(1-\xi)(a_1+a_2)^2$,
\begin{equation}
Q=\xi m_1^2+(1-\xi)m_2^2-\xi(1-\xi)M^2 .
\end{equation}
$A$ is again linear in $z$, so \eqref{wick} holds with this $Q$. Put $z=\tanh(u/2)$, $S=\operatorname{sech}(u/2)$, $g=S\psi$, and use $dz/du=S^2/2$, $S'=-zS/2$, $S^2+z^2=1$:
\begin{equation}
g_z=\frac2S\Big(\psi'-\frac z2\psi\Big),\qquad g_{zz}=\frac4{S^3}\Big(\psi''-\frac14\psi\Big).
\end{equation}
Then $-\psi''+\psi/4=\lambda\,\xi(1-\xi)\psi/Q$, because $S^2/4=\xi(1-\xi)$. With $1/(1-\xi)=1+e^u$ and $1/\xi=1+e^{-u}$,
\begin{equation}
\frac{Q}{\xi(1-\xi)}=m_1^2+m_2^2-M^2+2m_1m_2\cosh(u-u_0),\qquad u_0=\ln\frac{m_2}{m_1}.
\end{equation}
Shifting $u$ by $u_0$,
\begin{equation}
-\psi''+\frac\psi4=\frac{\alpha}{2\pi}\frac{\psi}{\cosh u-1+2\epsilon^2},\qquad \epsilon^2=\frac{(m_1+m_2)^2-M^2}{4m_1m_2}.\label{univ}
\end{equation}
For equal masses this $\epsilon$ is the earlier one, so a single function $\alpha(\epsilon)$ serves every mass ratio. The four-dimensional grid with $m_1=1$, $m_2=4$, $M=4.853864$ ($\epsilon=0.3$) gives $\alpha=1.061271$, as does direct diagonalization of \eqref{univ}.

\section{Weak coupling}

Return to equal masses and let $\epsilon\to0$. Write \eqref{wick} as $\mu g=Kg$ with $\mu=1/\lambda$, $K=Gw$ and $G(z,z')=\frac12(1-z_>)(1+z_<)$, which vanishes at $\pm1$ and has slope jump $-1$. $K$ is symmetric and positive in the product $\langle f,h\rangle=\int wfh\,dz$, and the ground state has the largest $\mu$.

\paragraph{Leading order.} The weight $1/Q$ is a Lorentzian of width $\epsilon$ and area $\pi/\epsilon$. Treated as $(\pi/\epsilon)\delta(z)$, it gives $g\propto G(z,0)=f/2$ with $f=1-|z|$, and $\mu=\pi/2\epsilon$. Thus $\alpha=2\epsilon$ and $B\simeq\epsilon^2=\alpha^2/4$, the Schr\"odinger value.

\paragraph{Exact split.} For $0<z_<<z_>$, $G-\frac12ff'=\frac12(1-z_>)[(1+z_<)-(1-z_<)]=z_<(1-z_>)$, where $f'=f(z')$; for opposite signs $G=\frac12ff'$. So $G=\frac12ff'+\rho$, where $\rho=\min(1-\max)$ in the moduli for equal signs and zero otherwise. The first part is a rank-one operator with eigenfunction $f$ and eigenvalue $D/2$, $D=\langle f,f\rangle$. The kernel $\rho$ is the Green function of each half interval, hence positive, and its norm is at most its trace $\int|z|(1-|z|)w\,dz\simeq2\ln(1/\epsilon)\ll D/2$. It is a perturbation:
\begin{equation}
\mu=\frac D2+\frac1D\iint fw\,\rho\,wf'\,dz\,dz'+\dots
\end{equation}

\paragraph{The logarithm.} Setting $\eta=1$ in $Q$ changes $D$ by a relative $O(\epsilon^2)$. Partial fractions give
\begin{equation}
\frac{1-z}{(1+z)(\epsilon^2+z^2)}=\frac1{1+\epsilon^2}\Big[\frac2{1+z}+\frac{1-\epsilon^2-2z}{\epsilon^2+z^2}\Big],
\end{equation}
and on $(0,1)$ the pieces integrate to $2\ln2$, $\epsilon^{-1}\arctan\epsilon^{-1}\simeq\pi/2\epsilon-1$ and $-\ln(1+\epsilon^{-2})\simeq2\ln\epsilon$. Doubling for the two signs of $z$,
\begin{equation}
D=\frac\pi\epsilon+4\ln2\epsilon-2+O(\epsilon).
\end{equation}
The logarithm is the term $-2z/z^2$ integrated over $\epsilon\ll|z|\ll1$: the slope of $g$ weighted by the Lorentzian tail.

\paragraph{First order in $\rho$.} Write $\min(z,z')=\int_0^\infty dt\,\theta(z-t)\theta(z'-t)$, where $\theta$ is the step function, and keep only $1/Q$ in $fw=1/(1+|z|)Q$. Each $z$ integral gives $\epsilon^{-1}\operatorname{arccot}(t/\epsilon)$, and the double integral is $2\epsilon^{-1}J$ with, for $x=\cot\vartheta$ and two partial integrations,
\begin{equation}
J=\int_0^\infty\!\operatorname{arccot}^2x\,dx=\int_0^{\pi/2}\!\frac{\vartheta^2d\vartheta}{\sin^2\vartheta}=-2\int_0^{\pi/2}\!\ln\sin\vartheta\,d\vartheta=\pi\ln2 .
\end{equation}
(The last integral $L$ obeys $2L=\int_0^{\pi/2}\ln(\frac12\sin2\vartheta)\,d\vartheta=L-\frac\pi2\ln2$.) Division by $D\simeq\pi/\epsilon$ gives $2\ln2$.

\paragraph{Remainder.} The dropped factors $1-\max$ and $1/(1+|z|)$ change a $z$ integral, of size $1/t$ for $t\gg\epsilon$, by $O(\ln t)$; this adds $\int_\epsilon^1dt\,\ln t/t\sim\ln^2\epsilon$ to the double integral and $\epsilon\ln^2\epsilon$ to $\mu$. Second order is of size $\|\rho wf\|^2/D\mu$. The function $\rho wf$ is $O(1)$ at $|z|\sim\epsilon$ and grows only as $\ln(|z|/\epsilon)$, so its squared norm is $O(1/\epsilon)$ and the shift is $O(\epsilon)$. Collecting $\pi/2\epsilon+2\ln2\epsilon-1+2\ln2$,
\begin{equation}
\frac1\lambda=\frac\pi{2\epsilon}\Big[1+\frac{4\epsilon}\pi\Big(\ln4\epsilon-\frac12\Big)+O(\epsilon^2\ln^2\epsilon)\Big].\label{weak}
\end{equation}
From the numerical solution of \eqref{wick}, $(\pi/4\epsilon)(2\epsilon/\pi\lambda-1)-\ln\epsilon$ is $0.8581$, $0.8855$, $0.88628$ at $\epsilon=10^{-3},10^{-5},10^{-7}$, against $\ln4-\frac12=0.88629$, within the asserted band $3\epsilon\ln^2\epsilon+10^{-4}$. The slope of $(2\epsilon/\pi\lambda-1)/\epsilon$ in $\ln\epsilon$, taken between $\epsilon=10^{-6}$ and $10^{-7}$, is $1.27318$, against $4/\pi=1.27324$.

\paragraph{Inversion.} With $\lambda=\alpha/\pi$, \eqref{weak} reads $\epsilon=\frac\alpha2[1+\frac{4\epsilon}\pi(\ln4\epsilon-\frac12)]$. Inside the bracket $\epsilon=\alpha/2$ suffices, squaring doubles the correction, and $B=2(1-\sqrt{1-\epsilon^2})=\epsilon^2+O(\epsilon^4)$:
\begin{equation}
B=\frac{mc^2\alpha^2}4\Big[1+\frac{4\alpha}\pi\Big(\ln\alpha+\ln2-\frac12\Big)+O(\alpha^2\ln^2\alpha)\Big].\label{result}
\end{equation}
The form $1+(4\alpha/\pi)\ln\alpha$ is the leading-logarithm part; the constant $0.1931$ belongs to the same power of $\alpha$. For general masses and $B\ll m_i$, \eqref{univ} gives $\epsilon^2\simeq B/2m_r$ with $m_r=m_1m_2/(m_1+m_2)$, so the same bracket multiplies $B_0=m_rc^2\alpha^2/2$. The correction is of relative order $\alpha\ln\alpha$, larger than the kinematic $\alpha^2$, and it survives $m_2\to\infty$.

\section{Where the $\alpha^3$ term comes from}

Order the ladder in time and treat the particles as nonrelativistic, which neglects relative $\alpha^2$. Let $H_0$ be their kinetic energy, $H=H_0-\alpha/r$, $H\varphi=E\varphi$, $E=-B_0$, $\varphi\propto e^{-kr}$, $k=m_r\alpha$, so that $\langle\alpha/r\rangle=\alpha k=2B_0$. Emitting and absorbing a quantum of energy $q=|\mathbf q|$ carries the factor $g_1g_2/(4m_1m_2\cdot2q)=4\pi\alpha/2q$.

\paragraph{One quantum in flight.} Suppose particle 1 emits at $t_1$ and particle 2 absorbs at $t_2>t_1$. An instantaneous rung between these times comes later on line 1 and earlier on line 2, so it crosses the quantum. The ladder therefore propagates the pair with $H_0$. The two directions of emission turn out equal. Subtracting the static denominator $1/q$, which yields the Coulomb potential,
\begin{equation}
\Delta E_{\rm ret}=\int\!\frac{d^3q}{(2\pi)^3}\frac{4\pi\alpha}{q}\Big\langle e^{-i\mathbf q\cdot\mathbf r_2}\frac{H_0-E}{q\,(q+H_0-E)}e^{i\mathbf q\cdot\mathbf r_1}\Big\rangle.\label{ret}
\end{equation}
The measure is $\int d^3q\,4\pi\alpha/(2\pi)^3q^2=(2\alpha/\pi)\int dq$. Split at $\Lambda$ with $B_0\ll\Lambda\ll k$.

For $q>\Lambda$ drop $H_0-E$ in the denominator. Commuting gives $(H-E)e^{i\mathbf q\cdot\mathbf r_1}\varphi=e^{i\mathbf q\cdot\mathbf r_1}(q^2/2m_1+\mathbf q\cdot\mathbf p_1/m_1)\varphi$. For real $\varphi$, $\varphi\,\mathbf q\cdot\mathbf p_1\varphi=-\frac i2\mathbf q\cdot\nabla\varphi^2$, and partial integration against $e^{i\mathbf q\cdot\mathbf r}$ turns this into $\frac i2(iq^2)\varphi^2=-\frac{q^2}2\varphi^2$. The two terms cancel for any $m_1$:
\begin{equation}
\langle e^{-i\mathbf q\cdot\mathbf r_2}(H-E)e^{i\mathbf q\cdot\mathbf r_1}\rangle=0 .
\end{equation}
With $H_0=H+\alpha/r$ the numerator is $\langle(\alpha/r)e^{i\mathbf q\cdot\mathbf r}\rangle=\alpha\frac{k^3}{\pi}\frac{4\pi}{q^2+4k^2}=2B_0\frac{4k^2}{q^2+4k^2}$; at $q=0.7k$ momentum-space quadrature gives the same $1.781737\,B_0$. Since $\int_\Lambda^\infty\frac{dq}q\frac{4k^2}{q^2+4k^2}\simeq\ln\frac{2k}\Lambda$, this region gives $\frac{4\alpha}\pi B_0\ln(2k/\Lambda)$.

For $q<\Lambda$ the exponentials are 1. With $p=kx$, $H_0-E=\tau=B_0(1+x^2)$, distributed as $\frac{32}\pi x^2(1+x^2)^{-4}dx$, and $\int_0^\Lambda dq\,\tau/(q+\tau)\simeq\tau\ln(\Lambda/\tau)$. The beta integral $N(s)=\frac{32}\pi\int_0^\infty x^2(1+x^2)^{-s}dx=\frac{16}\pi\Gamma(\frac32)\Gamma(s-\frac32)/\Gamma(s)$ has $N(3)=2$. Its logarithmic derivative needs $\Gamma'/\Gamma=\frac32-\gamma$ at 3 and $2-\gamma-2\ln2$ at $\frac32$, so $-N'(3)/N(3)=2\ln2-\frac12$. This region gives $\frac{4\alpha}\pi B_0[\ln(\Lambda/B_0)-2\ln2+\frac12]$. The cutoff cancels in the sum, and $2k/B_0=4/\alpha$:
\begin{equation}
\Delta E_{\rm ret}=\frac{4\alpha}\pi B_0\Big(-\ln\alpha+\frac12\Big).
\end{equation}
Quadrature of \eqref{ret} for equal masses, with no splitting, gives the constant $0.50000$ at $\alpha=10^{-5}$. The logarithm is $\int dq/q$ between the binding energy and the Bohr momentum.

\paragraph{Two quanta in flight.} Successive rungs with energies $a,b\sim k$ can overlap: particle 1 emits $a$ then $b$, and particle 2 absorbs $a$ then $b$, or the roles are exchanged. The denominators are $a$, $a+b$, $b$, since $H_0-E$ is negligible here, and three negative energy differences give a minus sign. This stretched box contributes $-\frac{(4\pi\alpha)^2}{4ab}\frac{2}{ab(a+b)}$. Using $1/(a+b)=\int_0^\infty dt\,e^{-(a+b)t}$ and
\begin{equation}
\int\!\frac{d^3a}{(2\pi)^3}\frac{4\pi e^{i\mathbf a\cdot\mathbf r-at}}{a^2}=\frac2{\pi r}\int_0^\infty\!da\,\frac{\sin ar}{a}e^{-at}=\frac2{\pi r}\arctan\frac rt,
\end{equation}
the potential is $-\frac{\alpha^2}2\frac4{\pi^2r^2}\,rJ=-\frac{2\alpha^2\ln2}{\pi r}$, and its mean is $-\frac{4\alpha}\pi B_0\ln2$. The change in binding is minus the sum of the shifts, $\frac{4\alpha}\pi B_0(\ln\alpha-\frac12+\ln2)$, which is \eqref{result}. At $\alpha=10^{-5}$ the constant extracted from \eqref{wick} is $0.19385$ and the time-ordered one $0.19314$; the gap of $7\times10^{-4}$ has the expected order $\alpha\ln^2\alpha$.

\section{Why the term is unphysical}

\paragraph{Crossed box, $q\sim k$.} Now line 1 meets $a$ before $b$ and line 2 meets $b$ before $a$, which allows six time orders. If the vertex of $a$ on line 1 comes first, $a$ cannot end until line 2 has met $b$, so the middle denominator is $a+b$; of the three such orders two end with $a$ in flight and one with $b$. The other three follow from $a\leftrightarrow b$. Adding the stretched box,
\begin{equation}
\frac1{a+b}\Big[\frac2{a^2}+\frac2{b^2}+\frac2{ab}+\frac2{ab}\Big]=\frac{2(a+b)}{a^2b^2}=\frac2{a^2b}+\frac2{ab^2},
\end{equation}
multiplied by $-(4\pi\alpha)^2/4ab$. In the same variables the retardation for $q=a>\Lambda$, with $\alpha/r\to4\pi\alpha/b^2$, is $+(4\pi\alpha)^2/a^3b^2=\frac{(4\pi\alpha)^2}{4ab}\frac4{a^2b}$. Symmetrized under the integral over $\mathbf a$ and $\mathbf b$, it is the same expression with opposite sign, so the three pieces cancel.

\paragraph{Slow quantum, $q\sim B_0$.} The flight lasts as long as an orbit, and any number of Coulomb rungs cross the quantum. Their geometric series replaces $(q+H_0-E)^{-1}$ by $(q+H-E)^{-1}$, which on $\varphi$ equals $1/q$, and the correction vanishes. For general masses these two paragraphs are an argument at order $\alpha^3$: ladder plus crossed exchange graphs leave no such term, with or without logarithm.

\paragraph{One-body limit.} For $m_2\to\infty$ the statement is exact within exchange graphs. The heavy line propagates only forward in time at a fixed point, so a graph with $n$ rungs carries $\theta(t_n>\dots>t_1)$ for its order of vertices on that line. The $n!$ orders, one ladder and the rest crossed, sum to 1, and each $t_i$ runs freely, giving $2\pi\delta(\omega_i)$ for the energy of each rung (the eikonal identity). The source is static. Particle 1 then sees $m_1^2\to m_1^2+2m_1V$, the factor $2m_1$ undoing the normalization divided out of $V$:
\begin{equation}
\Big(-\nabla^2+m_1^2-\frac{2m_1\alpha}r\Big)\varphi=E^2\varphi .
\end{equation}
For $\varphi=e^{-m_1\alpha r}$, $-\nabla^2\varphi=(-m_1^2\alpha^2+2m_1\alpha/r)\varphi$, so $E^2=m_1^2(1-\alpha^2)$ and, for $\alpha<1$,
\begin{equation}
B=m_1c^2\big(1-\sqrt{1-\alpha^2}\big)=B_0\big(1+\tfrac14\alpha^2+\dots\big).
\end{equation}
The ladder keeps one order out of $n!$. With $M=m_1+m_2-B$, \eqref{univ} gives $\epsilon^2\to B/2m_1$, so $B/B_0=4\epsilon(\alpha)^2/\alpha^2$:
\begin{center}
\begin{tabular}{cccc}
$\alpha$ & ladder & bracket of \eqref{result} & static source\\
0.1 & 0.7390 & 0.7314 & 1.00251\\
0.01 & 0.9448 & 0.9438 & 1.000025
\end{tabular}
\end{center}
At $\alpha=0.1$ the expansion misses the ladder by $0.008\,B_0$, while the ladder misses the static-source value by $0.26\,B_0$. The expansion is one for small $\alpha$, and a small first correction alone does not make it valid: the correction vanishes at $\alpha=e^{1/2}/2\approx0.82$, where the ladder gives $B/B_0=0.36$. At small $\alpha$ it describes the ladder equation and not the sum of ladder and crossed exchange graphs.

\section{Worked example}

Take scalars with the electron mass and $\alpha=e^2/\hbar c$. This is a model with scalar exchange and no spin, not positronium. With $mc^2=510998.95$ eV, $\alpha=0.007297353$, $\alpha^2=5.325\times10^{-5}$ and $\ln\alpha=-4.92024$,
\begin{align}
B_0&=510998.95\times5.325\times10^{-5}/4=6.803\ \text{eV},\nonumber\\
B_{\log}&=6.8028\,(1-0.04572)=6.492\ \text{eV},\nonumber\\
B_{\log+\rm const}&=6.8028\,(1-0.04572+0.00179)=6.504\ \text{eV}.\nonumber
\end{align}
Solving \eqref{wick} at $\lambda=\alpha/\pi=2.322819\times10^{-3}$ gives $\epsilon=3.568818\times10^{-3}$, below $\alpha/2=3.648676\times10^{-3}$, and $B\simeq mc^2\epsilon^2=6.508$ eV $=1.043\times10^{-11}$ erg, or $B/B_0=0.9567$. Equation \eqref{result} is low by $0.004$ eV, or $6\times10^{-4}$ of $B_0$, consistent with a remainder of order $(\alpha\ln\alpha)^2$; the logarithm alone is low by $0.016$ eV. The logarithm is built up by quanta between the scales $mc^2\alpha^2=27$ eV and $mc^2\alpha=3729$ eV. The ladder loses $B_0-B=0.29$ eV, whereas a correction of relative order $\alpha^2$ has the scale $B_0\alpha^2=3.6\times10^{-4}$ eV. The numerical check printed below gives the energies from which these differences are taken.

\section*{Computed values}
\begin{verbatim}
M=0: lambda = 2.00000000, alpha = 6.283185
eps=0.6: alpha 1D = 2.84983927, alpha 4D = 2.84983927
eps=0.6: max amplitude difference = 5.1e-07
eps=0.3: alpha 1D = 1.06127116, alpha 4D = 1.06127116
eps=0.05: alpha 1D = 0.11838866, alpha 4D = 0.11838866
eps=0.3: alpha u-form = 1.06127116
m1=1, m2=4, M=4.853864 (eps=0.3): alpha 4D = 1.06127116
int arccot^2 = 2.1775861, ln4-1/2 = 0.886294, ln2-1/2 = 0.193147
eps=1e-03: (pi/4eps)(2eps/(pi lam)-1) - ln eps = 0.85814
eps=1e-04: (pi/4eps)(2eps/(pi lam)-1) - ln eps = 0.88125
eps=1e-05: (pi/4eps)(2eps/(pi lam)-1) - ln eps = 0.88550
eps=1e-06: (pi/4eps)(2eps/(pi lam)-1) - ln eps = 0.88618
eps=1e-07: (pi/4eps)(2eps/(pi lam)-1) - ln eps = 0.88628
log coefficient = 1.27318, 4/pi = 1.27324
q=0.7: <H0-E>/B0 = 1.781737, <V exp(iqr)>/B0 = 1.781737
alpha=1e-5: retardation const = 0.50000, stretched box = 0.69315
alpha=1e-5: constant from BS = 0.19385, time-ordered = 0.19314
m2=inf, alpha=0.1: B/B0 ladder 0.73897, formula 0.73142, exact 1.002513
m2=inf, alpha=0.01: B/B0 ladder 0.94481, formula 0.94382, exact 1.000025
alpha = 0.007297353, ln alpha = -4.92024, alpha^2 = 5.325e-05
m c^2 = 510998.95 eV
lambda = 2.322819e-03, eps = 3.568818e-03, alpha/2 = 3.648676e-03
(4a/pi) ln a = -0.04572, (4a/pi)(ln2-1/2) = 0.00179
B0 = 6.8028 eV
B log only = 6.4919 eV
B log + constant = 6.5041 eV
B numerical = 6.5083 eV = 1.0428e-11 erg, B/B0 = 0.95671
B0 - B = 0.2945 eV, B0*alpha^2 = 3.62e-04 eV
log window: m c^2 a^2 = 27.21 eV to m c^2 a = 3729 eV
\end{verbatim}
